# Density-matrix decay and the range of force constants in polar insulators

**Q:** In an insulator the density matrix \(P_{ij}\) decays exponentially with the distance between sites \(i\) and \(j\). If I move one atom, the electrons far away should therefore not notice, and the force constants should decay exponentially too. A linear-scaling code could then cut both off at the same radius. What is wrong with that?

**A:** Start with a limit in which your premise holds as strongly as it can. Take ions with no hopping between them. The density matrix is then diagonal, so its range is zero. Yet two ions of charges \(q_i,q_j\) interact through \(q_iq_j/r\), with \(\mathbf r=\mathbf r_i-\mathbf r_j\). Because \(\partial/\partial\mathbf r_j=-\partial/\partial\mathbf r_i\) on a function of \(\mathbf r\), the force constant is

\[
C_{i\alpha,j\beta}=\frac{\partial^2E}{\partial u_{i\alpha}\partial u_{j\beta}}
=-q_iq_j\,\partial_\alpha\partial_\beta\frac1r=q_iq_jT_{\alpha\beta},\qquad
T_{\alpha\beta}=\frac{\delta_{\alpha\beta}}{r^3}-\frac{3r_\alpha r_\beta}{r^5}.
\]

The range of \(P\) did not limit the range of \(C\).

**Q:** That is rigid electrostatics, which I would treat separately anyway. My claim concerns the electrons' response. Can you test it where electrons do hop?

**A:** Yes, in a mean-field model. Use a CsCl lattice with one orbital and a core charge of 1 on each site, and two electrons per cell. With \(P\) the density matrix per spin, \(n_i=2P_{ii}\) and \(q_i=1-n_i\), the energy in Hartree atomic units is

\[
E=2\,\mathrm{Tr}\,Ph(u)+\tfrac12\sum_{ij}q_iV_{ij}q_j .
\]

Here \(V_{ij}\) is the repulsion of Gaussian charges, which becomes \(1/r\) at large distance. Exchange and correlation are left out, as is a short-range core repulsion that cannot affect distant pairs. Since \(\delta q_i=-2\delta P_{ii}\), varying \(P\) gives \(\delta E=2\,\mathrm{Tr}\,\delta P\,[h-\mathrm{diag}(Vq)]\). The bracket is the self-consistent Hamiltonian \(H\).

I choose its diagonal elements as \(+\Delta\) on cations and \(-\Delta\) on anions. Nearest neighbours a distance \(d\) apart at rest are coupled by \(t(r)=-t_0e^{-(r-d)/\lambda}\). In Bloch form

\[
H_{\mathbf k}=\begin{pmatrix}\Delta&f\\ f&-\Delta\end{pmatrix},\quad
f=-8t_0\cos\tfrac{k_xa}2\cos\tfrac{k_ya}2\cos\tfrac{k_za}2,\quad E_{\mathbf k}=\sqrt{\Delta^2+f^2}.
\]

The parameters are \(a=4\) bohr, \(\Delta=0.1\) hartree, \(t_0=0.02\) hartree, \(\lambda=1.2\) bohr and Gaussian width 1 bohr. The smallest gap is \(2\Delta=0.2\) hartree, or 5.44 eV.

**Q:** Does \(P\) decay exponentially here?

**A:** It does. Between cations, \(P(\mathbf R)\) is the Brillouin-zone average of \(\tfrac12(1-\Delta/E_{\mathbf k})e^{i\mathbf k\cdot\mathbf R}\). Its decay is set by the complex \(\mathbf k\) at which \(E_{\mathbf k}=0\), that is \(f=\pm i\Delta\). Along \(x\), the nearest such point has \(k_y=k_z=0\) and \(k_xa=\pi+i\kappa a\). As \(\cos(\pi/2+i\kappa a/2)=-i\sinh(\kappa a/2)\),

\[
\kappa a=2\,\mathrm{arsinh}\frac{\Delta}{8t_0}=2\,\mathrm{arsinh}(0.625)=1.180 .
\]

The computed mean rate from \(8a\) to \(12a\) is 1.324 per lattice constant. The excess comes from a power prefactor. The inverse-square-root singularity of \(1/E_{\mathbf k}\) gives \(R^{-1/2}\), and the two transverse integrals give another \(R^{-1}\). The factor \(R^{-3/2}\) adds \(1.5\ln(12/8)/4=0.152\), for an expected 1.332.

**Q:** Then first-order perturbation theory should inherit that decay.

**A:** It does for a prescribed, localized perturbation \(\delta H\). With \(G(z)=(z-H)^{-1}\) and a contour around the occupied levels,

\[
P=\oint\frac{dz}{2\pi i}\,G,\qquad
\delta P_{mn}=\oint\frac{dz}{2\pi i}\sum_{kl}G_{mk}\,\delta H_{kl}\,G_{ln}.
\]

The contour can cross the real axis in the gap, where \(G\) decays exponentially. If \(\delta H\) sits near atom \(j\), both \(m\) and \(n\) must be near \(j\). As a numerical case, change the hopping as if one cation had moved, freeze all potentials, and record the hopping force on another cation. The response falls from \(1.41\times10^{-5}\) hartree/bohr² at \(2a\) to \(1.06\times10^{-10}\) at \(6a\), a factor of about \(1.3\times10^5\). An \(r^{-3}\) law would give 27.

**Q:** So where does my argument fail?

**A:** At the word "localized". Moving atom \(j\) also moves its net charge, so the Hamiltonian changes at all distances from \(j\). To first order the on-site change vanishes only where symmetry forces it, as on the mirror plane through \(j\) normal to the displacement. Write \(\partial_J\) for the derivative with respect to one displacement component of \(j\). At fixed charges the perturbation is

\[
W_J=\partial_Jh-\mathrm{diag}\big[(\partial_JV)q\big].
\]

Its second term is a dipole potential, which falls as \(r^{-2}\). The charges then respond to the potential they themselves create. Let \(\delta n^0\) be the site response to \(W_J\) alone and \(\chi_0\) the bare site-density response. Since \(\delta q=-\delta n\), the induced change of \(H\) is \(+\mathrm{diag}(V\delta n)\), and

\[
\delta n=\delta n^0+\chi_0V\delta n\quad\Longrightarrow\quad
\delta n=(1-\chi_0V)^{-1}\delta n^0 .
\]

Both \(G\) factors in \(\delta P_{mn}\) still keep \(m\) close to \(n\). They do not keep the pair close to \(j\), because \(\delta H\) is now present near the pair itself.

**Q:** How does this enter the force constant?

**A:** Because \(E\) is stationary in \(P\), its first derivative needs no \(\delta P\):

\[
\partial_IE=2\,\mathrm{Tr}\,P\,\partial_Ih+\tfrac12q^{\mathsf T}(\partial_IV)q .
\]

Differentiate again for a distant pair. The mixed derivative of \(h\) vanishes, and the two equal terms containing \(\delta q=-\delta n\) cancel the factor \(\tfrac12\):

\[
C_{IJ}=\tfrac12q^{\mathsf T}(\partial_I\partial_JV)q+2\,\mathrm{Tr}\,\delta P_J\,\partial_Ih-\delta n^{\mathsf T}(\partial_IV)q
=q_iq_jT_{\alpha\beta}+2\,\mathrm{Tr}\,\delta P_JW_I .
\]

This response calculation was tested against finite differences of the self-consistent energy of a 54-site cell. For neighbouring cations displaced along their separation, both routes give \(-0.02395\) hartree/bohr².

**Q:** The first term is the rigid one. Perhaps the electrons merely screen it away?

**A:** With the parameters chosen here they reduce it, but screening cannot remove it, because an insulator screens a macroscopic field only by a finite factor. The electrons also change the effective charges, so the net result need not be a reduction. In this same model, halving \(\lambda\) to 0.6 bohr doubles the bond part of the Born charge derived below and raises the prefactor \(Z^2/\varepsilon\) to 1.02, above the rigid value \(Q^2=0.814\). Consider displacement waves \(\mathbf u_b e^{i\mathbf q\cdot\mathbf r}\) with small \(q\). Let \(Z_b\) be the Born charge: the dipole per unit displacement at zero macroscopic field. It is also the force per unit field, since both are the same mixed derivative of the energy in a field. Cubic site symmetry makes it a scalar. With cell volume \(\Omega=a^3\), the polarization is

\[
\boldsymbol{\mathcal P}=\boldsymbol{\mathcal P}_0+\chi\boldsymbol{\mathcal E},\qquad
\boldsymbol{\mathcal P}_0=\frac1\Omega\sum_bZ_b\mathbf u_b .
\]

Without retardation the field is curl-free, so \(\boldsymbol{\mathcal E}\) is parallel to \(\hat{\mathbf q}\). Without free charge, \(\mathcal E=-4\pi\,\hat{\mathbf q}\cdot\boldsymbol{\mathcal P}\). Inserting the polarization and solving,

\[
(1+4\pi\chi)\,\mathcal E=-4\pi\,\hat{\mathbf q}\cdot\boldsymbol{\mathcal P}_0
\quad\Longrightarrow\quad
\mathcal E=-\frac{4\pi}{\varepsilon}\,\hat{\mathbf q}\cdot\boldsymbol{\mathcal P}_0,\qquad \varepsilon=1+4\pi\chi .
\]

The force on sublattice \(a\) is \(Z_a\boldsymbol{\mathcal E}\), and force is minus \(C\) times displacement. The direction-dependent part of \(C\) is therefore

\[
C^{\rm dir}_{a\alpha,b\beta}(\mathbf q)=\frac{4\pi Z_aZ_b}{\Omega\varepsilon}\,\frac{q_\alpha q_\beta}{q^2}.
\]

It has no unique limit at \(\mathbf q=0\), and this singularity fixes the large-distance behaviour. Using \(q_\alpha q_\beta e^{i\mathbf q\cdot\mathbf r}=-\partial_\alpha\partial_\beta e^{i\mathbf q\cdot\mathbf r}\) and the transform of \(4\pi/q^2\), which is \(1/r\),

\[
C_{i\alpha,j\beta}\to-\frac{Z_iZ_j}{\varepsilon}\,\partial_\alpha\partial_\beta\frac1r=\frac{Z_iZ_j}{\varepsilon}\,T_{\alpha\beta}.
\]

Each site here is an inversion centre, so \(C(\mathbf q)\) is even in \(\mathbf q\). The next singular term is two orders higher in \(q\) and contributes at order \(r^{-5}\).

**Q:** Can \(Z\) and \(\varepsilon\) be obtained without fitting them to the force constants?

**A:** They follow from a uniform field \(\mathcal E\) along \(x\). The field is odd under inversion about a site, whereas a charge change common to a sublattice is even. Site charges therefore stay fixed to first order, and no self-consistent correction arises.

Write the occupied and empty states as \(v=(-\sin\theta,\cos\theta)\) and \(c=(\cos\theta,\sin\theta)\), with \(\tan2\theta=f/\Delta\). A subscript \(x\) on \(f\) or \(\theta\) denotes \(\partial/\partial k_x\), so \(\theta_x=\Delta f_x/(2E^2)\), where \(E\) now means \(E_{\mathbf k}\). The electron's potential energy is \(+\mathcal Ex\), and \(x\) acts between bands as \(i\partial_{k_x}\):

\[
x_{cv}=i\langle c|\partial_{k_x}v\rangle=-i\theta_x,\qquad
\delta P_{cv}=-\frac{\mathcal Ex_{cv}}{2E}=\frac{i\mathcal E\theta_x}{2E}.
\]

The dipole per cell is \(-2\,\mathrm{Tr}\,x\,\delta P=-4\langle\mathrm{Re}\,x_{cv}^*\delta P_{cv}\rangle\), where angle brackets around an average mean the mean over \(\mathbf k\). Since \(x_{cv}^*\delta P_{cv}=-\mathcal E\theta_x^2/(2E)\), the polarizability is

\[
\alpha_{\rm cell}=2\Big\langle\frac{\theta_x^2}{E}\Big\rangle=\Big\langle\frac{\Delta^2f_x^2}{2E^5}\Big\rangle=3.947\ \text{bohr}^3,
\qquad \varepsilon=1+\frac{4\pi(3.947)}{64}=1.775 .
\]

For the Born charge, start with the static cation charge \(Q=1-2\langle\sin^2\theta\rangle=\langle\Delta/E\rangle=0.902\). Moving the cation also changes its bonds. The upper and lower off-diagonal elements of \(\partial h\) are \(-i\gamma_x\) and \(+i\gamma_x\), with

\[
\gamma_x=\frac{8t_0}{\sqrt3\,\lambda}\sin\tfrac{k_xa}2\cos\tfrac{k_ya}2\cos\tfrac{k_za}2 .
\]

Between the bands this gives \((\partial h)_{cv}=-i\gamma_x(\cos^2\theta+\sin^2\theta)=-i\gamma_x\). The bond force is minus the energy gradient:

\[
-4\big\langle\mathrm{Re}\,(i\gamma_x)\,\delta P_{cv}\big\rangle=2\Big\langle\frac{\gamma_x\theta_x}{E}\Big\rangle\mathcal E,
\qquad Z=Q+\Big\langle\frac{\Delta f_x\gamma_x}{E^3}\Big\rangle=1.1245 .
\]

The anion has \(-Z\), because a rigid shift of the crystal leaves the bonds unchanged and the cell is neutral. As \(t_0\to0\), \(Q\), \(Z\) and \(\varepsilon\) all tend to 1, which recovers the rigid ions we began with.

**Q:** What do the actual force constants do?

**A:** For two cations \(12a=48\) bohr apart, displaced along their separation, \(T_{xx}=-2/48^3=-1.808\times10^{-5}\) bohr⁻³. The law predicts

\[
\frac{1.1245^2}{1.775}\,T_{xx}=0.712\,T_{xx}=-1.288\times10^{-5}\ \text{hartree/bohr}^2 .
\]

The response calculation gives \(-1.287\times10^{-5}\). Static unscreened charges would give the prefactor \(Q^2=0.814\), too large by 14%. Born charges without screening would give 1.265, too large by 78%.

The calculation uses a periodic cell of edge \(36a\), so its raw value, \(-1.497\times10^{-5}\), includes dipole images and the condition of zero average field. I removed these using the same dipole law. The resulting exponent, 2.996 between \(8a\) and \(12a\), is therefore not wholly independent of that law. The uncorrected values from \(5a\) to \(8a\) give 2.93.

A comparison that leaves the raw data alone applies the law to the whole periodic array. The relative deviation is 1.4% at \(4a\) and 0.1% at \(12a\). It falls somewhat faster than the factor of 9 expected from an \(r^{-5}\) correction alone; I have not separated the causes.

**Q:** Could the long range still come entirely from the rigid term, with \(\delta P\) short ranged?

**A:** No. Look at the bond contribution \(2\,\mathrm{Tr}\,\delta P_J\,\partial_Ih\), which contains no rigid Coulomb term. The bonds contribute \(Z-Q=0.222\) to the force per unit field, and the field comes from a screened dipole of charge \(Z\). The expected prefactor is

\[
\frac{Z(Z-Q)}{\varepsilon}=\frac{1.125\times0.222}{1.775}=0.141 .
\]

At \(12a\) this predicts \(-2.55\times10^{-6}\) hartree/bohr², and the calculation gives \(-2.54\times10^{-6}\), again after removing the periodic images with the predicted law, as is also done for the next value. At \(6a\) the bond part is \(-2.01\times10^{-5}\), nearly \(2\times10^5\) times the frozen-potential response in magnitude. The first-order density matrix is thus short ranged in \(|\mathbf r_m-\mathbf r_n|\), while its nearest-neighbour elements fall as \(r^{-3}\) with distance from the moved atom.

**Q:** If I still cut off \(C\) at a large radius, is the damage just a small tail?

**A:** Each discarded element is small, but their sum matters for long waves. A finite-range \(C\) has a Fourier transform that is a finite sum of continuous functions, so it has one limit at \(\mathbf q=0\). The true cation–cation element has different limits for displacements along and across \(\mathbf q\). They differ by

\[
\frac{4\pi Z^2}{\Omega\varepsilon}=\frac{4\pi(0.712)}{64}=0.140\ \text{hartree/bohr}^2,
\]

which the small-\(q\) response reproduces. Any finite cutoff sets this difference to zero.

**Q:** Then what may a linear-scaling method truncate, and when would my original cutoff be safe?

**A:** It may truncate \(P_{mn}\) and \(\delta P_{mn}\) in the separation of \(m\) and \(n\), with an error controlled by the gap and the hopping. It should keep the induced potential at all distances, through a fast Coulomb solver. For stored force constants, subtract the dipole term built from \(Z\) and \(\varepsilon\), truncate the remainder, and add the dipole term back analytically. The remainder can still have power-law tails, here of order \(r^{-5}\), so its cutoff needs a convergence check.

If all Born charges vanish, the \(r^{-3}\) term vanishes, though higher multipoles may remain. Single components can also vanish by geometry: \(T_{xy}=0\) for a pair on the \(x\) axis. With free carriers, the finite-\(\varepsilon\) step fails and this derivation does not apply. A gap alone does not make the force constants decay exponentially. They can do so if the long-range Coulomb coupling is absent or fully screened, or if displacements create no multipole for it to act on. The latter happens in a site-charge model of this type with equal site energies, half filling and hopping only between two sublattices, gapped by alternating bond lengths: every \(q_i\) then stays zero for any displacement that leaves the gap open. With the common site energy taken as zero, reversing the sign of the orbitals on one sublattice turns \(h\) into \(-h\) and swaps occupied and empty states, so \(P_{ii}=1-P_{ii}=\tfrac12\). This state minimizes the band term and the non-negative Coulomb term together. The polar insulator treated here meets neither condition. The remaining distances and components are in the numerical output.

## Table of computed values

```
lattice constant: 4.0 bohr
on-site half splitting: 0.100 hartree
hopping magnitude: 0.020 hartree
hopping decay length: 1.20 bohr
Gaussian width: 1.00 bohr
minimum gap: 0.200 hartree = 5.442 eV
54-site AA xx, energy difference: -2.3950015e-02 hartree/bohr^2
54-site AA xx, linear response: -2.3950217e-02 hartree/bohr^2
54-site AA yy, energy difference: 1.0784500e-02 hartree/bohr^2
54-site AA yy, linear response: 1.0784754e-02 hartree/bohr^2
54-site AB xx, energy difference: 8.1555658e-03 hartree/bohr^2
54-site AB xx, linear response: 8.1555846e-03 hartree/bohr^2
static cation charge Q: 0.902369 e
Born cation charge Z: 1.124508 e
polarizability per cell: 3.946967 bohr^3
epsilon, uniform-field formula: 1.774985
epsilon, small-q response: 1.774985
directional limit, response: 0.1398817 hartree/bohr^2
directional limit, formula: 0.1398816 hartree/bohr^2
density matrix AA at 4a: -1.12604e-04 per spin
density matrix AA at 8a: -3.88152e-07 per spin
density matrix AA at 12a: -1.94559e-09 per spin
density decay rate from 8a to 12a: 1.3240 per a
branch-point decay rate: 1.1803 per a
bare hopping response at 2a: -1.40662e-05 hartree/bohr^2
bare hopping response at 4a: -2.92208e-08 hartree/bohr^2
bare hopping response at 6a: -1.06491e-10 hartree/bohr^2
main supercell edge: 36 lattice constants
AA xx at 4a, supercell: -3.440222e-04 hartree/bohr^2
AA xx at 4a, images removed: -3.429123e-04 hartree/bohr^2; ratio to law 0.98583
AA xx at 6a, supercell: -1.037578e-04 hartree/bohr^2
AA xx at 6a, images removed: -1.025073e-04 hartree/bohr^2; ratio to law 0.99462
AA xx at 8a, supercell: -4.481039e-05 hartree/bohr^2
AA xx at 8a, images removed: -4.335648e-05 hartree/bohr^2; ratio to law 0.99720
AA xx at 10a, supercell: -2.395394e-05 hartree/bohr^2
AA xx at 10a, images removed: -2.222296e-05 hartree/bohr^2; ratio to law 0.99834
AA xx at 12a, supercell: -1.497060e-05 hartree/bohr^2
AA xx at 12a, images removed: -1.286782e-05 hartree/bohr^2; ratio to law 0.99895
bond part at 6a: -2.006103e-05 hartree/bohr^2; ratio to law 0.98546
bond part at 12a: -2.535826e-06 hartree/bohr^2; ratio to law 0.99688
AA yy at 8a: 2.178089e-05 hartree/bohr^2; ratio 1.00190
AB xx at (8.5,0.5,0.5)a: 3.542124e-05 hartree/bohr^2; ratio 0.99765
decay exponent, raw supercell 5a to 8a: 2.9323
decay exponent, images removed 8a to 12a: 2.9959
effective prefactor at 12a: 0.711539 e^2
correct prefactor Z^2/epsilon: 0.712411 e^2
static unscreened prefactor Q^2: 0.814270 e^2
Born unscreened prefactor Z^2: 1.264519 e^2
```
